Resolution of a thermally scanned Fourier spectrometer

A Mach–Zehnder interferometer becomes a Fourier spectrometer when one arm is heated and the output is recorded against temperature. Each optical frequency then writes fringes at its own rate. The resolution follows from two questions: how closely can two fringe rates be told apart over a finite scan, and how does the fringe rate depend on optical frequency? The second question brings in the group index.

1. Premises and conventions

The optical frequency is ν, the vacuum wavelength is λ = c/ν, and n(ν,T) is the effective index of the single guided mode in use. The group index is

n_g = n + ν ∂n/∂ν = n − λ ∂n/∂λ.

The derivation uses these premises.

(a) Light passes once through each arm. The splitter and combiner divide power equally, and loss is neglected.

(b) The heated arm has length L, fixed by its mounting. Its temperature is T₀ + θ, uniform along the arm, and θ runs from 0 to ΔT. The reference arm stays at T₀.

(c) The index responds linearly to heating: n(ν,T₀+θ) = n(ν,T₀) + b(ν) θ. The thermo-optic coefficient b = ∂n/∂T is positive and may depend on ν, but does not depend on θ within the scan. It is the coefficient of the guided mode in the mounted guide.

(d) Heating is slow enough for the light to see a constant index during its transit. The detectors average over optical beats, so the powers of different frequencies add.

(e) The record is continuous in θ, and θ is known.

2. The interferogram of one line

Let a spectral line of frequency ν carry power P. Let φ₁ and φ₂ be the phases accumulated in the heated and reference arms. With equal splitting, the two output powers are

P₊ = (P/4) |e^(iφ₁) + e^(iφ₂)|²,
P₋ = (P/4) |e^(iφ₁) − e^(iφ₂)|².

Expanding the squares gives P₊ = (P/2)[1 + cos(φ₁ − φ₂)] and P₋ = (P/2)[1 − cos(φ₁ − φ₂)]. Their sum is P, and their difference is free of the constant background:

D = P₊ − P₋ = P cos(φ₁ − φ₂).

The phase of the heated arm is

φ₁ = 2πν n(ν,T₀+θ) L/c.

By premise (c) it separates into its value at θ = 0 and a part proportional to θ. Collecting all terms that do not depend on θ into φ₀(ν), we obtain

D(θ) = P cos[φ₀(ν) + 2π f(ν) θ],

with the fringe rate

f(ν) = ν b(ν) L/c.

The fringe rate is measured in cycles per kelvin. Over the full scan the line produces

N = f ΔT = ν b L ΔT/c

fringes. A built-in path difference between the arms changes φ₀ but leaves f unchanged.

3. How closely two fringe rates can be separated

To find the fringe rates in the record, take its finite Fourier transform at a trial rate u > 0:

J(u) = (1/ΔT) ∫₀^ΔT D(θ) e^(−i2πuθ) dθ.

Write the cosine as half the sum of two complex exponentials. Each term then needs the integral

(1/ΔT) ∫₀^ΔT e^(i2πxθ) dθ = e^(iπxΔT) S(xΔT), where S(y) = sin(πy)/(πy) and S(0) = 1.

The transform of the line is therefore

J(u) = (P/2) [e^(iφ₀) e^(iπ(f−u)ΔT) S((f−u)ΔT) + e^(−iφ₀) e^(−iπ(f+u)ΔT) S((f+u)ΔT)].

The first term peaks in magnitude at u = f. The second is the mirror term, centred at u = −f. Since |sin| ≤ 1, the factor S in the mirror term obeys

|S((f+u)ΔT)| ≤ 1/[π(f+u)ΔT].

For u ≥ f this is at most 1/(2πN), a bound that falls as the number of fringes rises. The line shape used below is the magnitude of the first term, (P/2)|S((f−u)ΔT)|. It does not depend on φ₀.

The zeros of S(y) lie at the nonzero integers. The first zero on either side of the peak is therefore one cycle per scan away:

|u − f| = 1/ΔT.

We adopt the following resolution criterion: two lines are just resolved when the peak of one lies on the first zero of the other. Their fringe rates then satisfy

|f(ν₂) − f(ν₁)| ΔT = 1.

In words, the two lines must differ by one whole fringe over the scan.

4. From fringe rate to optical frequency

The slope of the fringe rate is

df/dν = (L/c) d(νb)/dν = (L/c)(b + ν db/dν).

The bracket is the temperature derivative of the group index. To see this, differentiate the definition of n_g with respect to T. For an index with continuous second derivatives, the order of differentiation may be exchanged:

∂n_g/∂T = ∂n/∂T + ν ∂²n/∂T∂ν = b + ν db/dν.

Call this quantity γ. Since ν d/dν = −λ d/dλ, it can also be written in terms of wavelength:

γ = ∂n_g/∂T = b − λ db/dλ.

Thus df/dν = Lγ/c. Integrating between the two lines gives

f(ν₂) − f(ν₁) = (L/c) ∫ γ dν, taken from ν₁ to ν₂.

If γ is constant and nonzero across this interval, the integral is γ(ν₂ − ν₁). Inserting it into the criterion of section 3 yields the resolution:

δν = c / (L ΔT |∂n_g/∂T|).

If γ varies across the interval, its mean over the interval takes its place. If γ vanishes throughout an interval, all lines in that interval have the same fringe rate, and the scan does not separate them by fringe rate.

5. The same result as a group delay

The group delay of the heated arm is

τ = (1/2π) ∂φ₁/∂ν = L n_g/c.

Heating through ΔT changes it by

Δτ = L ΔT (∂n_g/∂T)/c.

Comparison with section 4 gives

δν = 1/|Δτ|.

The resolution is the reciprocal of the scanned group delay. The phase delay L n/c changes by L ΔT b/c instead. That change sets the number of fringes, N = ν L ΔT b/c, while the group-delay change sets how fast N varies with ν.

The resolving power connects the two:

ν/δν = ν L ΔT |γ|/c = N |γ|/b.

When b does not depend on frequency, γ = b and the resolving power equals the number of fringes. When b falls with increasing wavelength, −λ db/dλ is positive, γ exceeds b, and the resolving power exceeds the number of fringes.

For a small separation, differentiating λ = c/ν gives the size of the wavelength resolution to first order in δν/ν:

δλ = λ² δν/c = λ² / (L ΔT |γ|).

6. What a known starting phase changes

The line shape taken from |J| makes no use of φ₀. Suppose now that the arms have equal optical paths at θ = 0 for every frequency in the band, so that φ₀ = 0. A real cosine transform can then be used:

C(u) = (2/ΔT) ∫₀^ΔT D(θ) cos(2πuθ) dθ.

The product of cosines is half the sum of the cosines of the difference and sum rates. Integration gives

C(u) = P [S(2(f−u)ΔT) + S(2(f+u)ΔT)].

The first zero of the first term now lies at |u − f| = 1/(2ΔT). Under the same peak-on-zero criterion for this term, the resolved separation is c/(2 L ΔT |γ|), half the earlier value. The extra information is the known phase: it fixes the record at negative θ as the mirror image of that at positive θ, which doubles the effective scan length. A quoted resolution must therefore name the transform. The result δν = 1/|Δτ| belongs to the magnitude transform of a scan from 0 to ΔT.

7. Uneven heating and heater power

Let the temperature rise vary along the arm as θ(z). By linear response, the phase added by heating is

(2πν b/c) ∫₀^L θ(z) dz = 2πν b L θ̄/c,

where θ̄ is the mean rise along the arm. Every step above holds with θ replaced by θ̄, and ΔT is then the full range of that mean.

Now add a thermal premise. In steady state, all heater power H leaves the arm sideways through a heat-leak conductance G per unit length, equal at every point. The heat balance is

H = G ∫₀^L θ(z) dz = G L θ̄.

At the end of the scan, L ΔT = H/G. The resolution becomes

δν = c G / (|γ| H).

For given G and γ, the resolution depends on the final heater power and not on L separately. At fixed power, a longer arm has a proportionally smaller temperature rise, and the product L ΔT stays the same.

8. An arm that is free to lengthen

Premise (b) fixed the arm length. If the arm can instead expand as L(1 + αθ), with α its linear expansion coefficient, its optical path is

n(ν,T₀+θ) L(1 + αθ).

To first order in θ, the path changes by L(b + αn)θ, with n taken at T₀. The fringe rate is therefore f = νL(b + αn)/c, and its slope is

df/dν = (L/c)(γ + α n_g).

The linear-response resolution of the free arm is

δν_free = c / (L ΔT |γ + α n_g|).

It is the group index that multiplies α, because the derivative acts on νn.

9. Illustration: a germanium guide scanned near 4 µm

Take a model germanium guide with a heated length of 5 cm, a starting temperature of 293 K and a scan of 100 K. The centre wavelength is 4 µm. The mode is described by an assumed thermo-optic coefficient b = 4 × 10⁻⁴ K⁻¹ at the centre and an assumed constant slope db/dλ = -1 × 10⁻⁵ K⁻¹ µm⁻¹. The results below belong to this model guide.

First find the group-index coefficient:

γ = b − λ db/dλ = 4.40 × 10⁻⁴ K⁻¹.

For a coefficient linear in wavelength, b = b₀ + b₁(λ − λ₀), the relation νλ = c gives

νb = (b₀ − b₁λ₀)ν + b₁c.

The fringe rate is then a straight line in ν, and γ = b₀ − b₁λ₀ is the same at every frequency. The condition of constant γ in section 4 is thus met within this model.

The scanned group delay is

Δτ = L ΔT γ/c = 7.34 ps,

and the resolution is

δν = 1/Δτ = 136 GHz.

At the centre wavelength this corresponds to δλ = 7.27 nm and a resolving power ν/δν of 550.

A direct fringe count confirms the result. The line at the centre wavelength produces 500.0 fringes during the scan. A second line, higher in frequency by δν and with b evaluated at its own wavelength, produces 501.0. The difference is one fringe, as the criterion requires. The bound 1/(2πN) on the factor S of the mirror term is 3.2 × 10⁻⁴.

Using b in place of γ would give 150 GHz, a larger value, because it omits the dispersion of the thermo-optic coefficient.

For the heater, assume a heat-leak conductance G = 0.5 W/(m K). The power at the end of the scan is then H = G L ΔT = 2.50 W.

Finally, let the arm lengthen freely, with b and its slope unchanged. Take an assumed group index of 4.2 and the compiled linear expansion of germanium, 5.7 ppm/K at 293 K (Kaye and Laby Online), held constant over the scan. The linear-response resolution becomes 129 GHz, finer than for the fixed arm because expansion adds to the scanned group delay.

For the arm of fixed length, the model spectrometer therefore resolves 136 GHz, or 7.27 nm near 4 µm, with the magnitude transform.